# When does a bilayer island beat a monolayer? Stacked Frenkel-Kontorova chains

**Question**

I am modelling Stranski-Krastanov islands as chains of atoms on a wetting layer. The layer has period $a$, the island material has natural spacing $b$, and the misfit is $f=(b-a)/a$. A monolayer island is one chain of $N$ atoms. A bilayer is two stacked chains of $N/2$ atoms, and it pays for an extra pair of edges.

I am asked to compute the size above which the bilayer has lower energy, and to show that this size falls with increasing misfit. But the leading strain energy, $\tfrac12k(fa)^2$ per atom, is the same for both shapes, so it cancels. For one small misfit I tried larger and larger islands and never found a crossover. Is my numerical work wrong, or is the claim missing a condition?

**Answer**

The claim is missing a condition. With a rigid wetting layer, strain relaxes near the island edges, so the bilayer's advantage saturates with size. If the saturated advantage is less than the edge cost, no crossover exists. Harmonic wells let us prove this.

**The model.** Let $\delta=b-a=fa$, let $k$ be the spring constant within a row, and measure displacements in both rows from the fixed lattice sites of the wetting layer. Wells on the wetting layer have curvature $\kappa$. Each second-row atom sits in a well of curvature $\kappa'$ fixed to the atom below. Vertical bonding is the same for every atom, the extra edge pair costs $\gamma$, and the island is coherent: no atom has slipped into a neighbouring well.

**One chain.** For $n$ atoms in wells of curvature $\lambda$,

$$E=\frac k2\sum_{j=1}^{n-1}(u_{j+1}-u_j-\delta)^2+\frac\lambda2\sum_{j=1}^n u_j^2 .$$

Interior atoms obey $k(2u_j-u_{j+1}-u_{j-1})+\lambda u_j=0$. The last atom obeys $k(u_n-u_{n-1}-\delta)+\lambda u_n=0$. This is the interior equation with a fictitious atom satisfying $u_{n+1}-u_n=\delta$. The antisymmetric solution is

$$u_j=A\sinh\!\Big[\theta\Big(j-\frac{n+1}2\Big)\Big],\qquad 4\sinh^2\frac\theta2=\frac\lambda k,$$

and the end condition gives $2A\cosh(n\theta/2)\sinh(\theta/2)=\delta$.

Expand the energy as $E=\tfrac12k\delta^2(n-1)-k\delta(u_n-u_1)+Q$, where $Q$ is quadratic in the displacements. At the minimum $2Q=k\delta(u_n-u_1)$, so half the linear term survives. Also

$$u_n-u_1=2A\sinh\frac{(n-1)\theta}2
=\delta\left[\coth\frac\theta2\tanh\frac{n\theta}2-1\right].$$

Therefore

$$E=\frac{k\delta^2}{2}\,[n-T_n(\lambda)],\qquad
T_n(\lambda)=\coth\frac\theta2\tanh\frac{n\theta}2 .$$

The relaxation term $T_n$ saturates because displacements decay away from the edges as $e^{-\theta j}$.

**Two chains.** Let $n=N/2$, with displacements $u_j$ below and $v_j$ above. The contact energy $\tfrac12\kappa u_j^2+\tfrac12\kappa'(v_j-u_j)^2$ has the matrix

$$K=\begin{pmatrix}\kappa+\kappa'&-\kappa'\\-\kappa'&\kappa'\end{pmatrix}.$$

Let its orthonormal eigenvectors be $e_m$ and its eigenvalues $\lambda_m$. Both rows have the same springs, so rotating to these modes leaves two independent chains. Mode $m$ has misfit length $s_m\delta$, with $s_m=e_m\cdot(1,1)$. Its energy is weighted by $w_m=s_m^2$, and $\sum_mw_m=2$. Hence

$$E_{\rm bi}-E_{\rm mono}=\gamma-k\delta^2g(N),\qquad
g(N)=\frac12\Big[\sum_m w_mT_{N/2}(\lambda_m)-T_N(\kappa)\Big].$$

The terms proportional to $N$ have cancelled, as you found; the difference in edge relaxation remains.

**Why there is one crossover.** We need $g$ to increase over even $N$. The identity for a difference of hyperbolic tangents gives

$$D_n(\lambda)\equiv T_{n+1}-T_n=
\frac{\cosh(\theta/2)}{\cosh(n\theta/2)\cosh[(n+1)\theta/2]} .$$

This decreases with $n$. To see its dependence on $\lambda$, consider $1/D_n$. One of $n,n+1$ is even and the other odd. The even factor is a polynomial in $\cosh\theta=1+\lambda/2k$, and so is the odd factor divided by $\cosh(\theta/2)$. Their zeros lie at $\theta=i\phi$ with $0<\phi<\pi$, or $\lambda/k=2\cos\phi-2<0$. Since $D_n(0)=1$,

$$\frac1{D_n}=\prod_i\Big(1+\frac{\lambda}{\rho_i}\Big),\qquad \rho_i>0 .$$

Thus $\ln D_n=-\sum_i\ln(1+\lambda/\rho_i)$ is decreasing and convex in $\lambda$, and so is its exponential $D_n$.

The weighted mean of the eigenvalues follows from

$$\sum_mw_m\lambda_m=(1,1)K(1,1)^T=\kappa+\kappa'-2\kappa'+\kappa'=\kappa .$$

As the weights sum to 2, the mean is $\kappa/2$. Jensen's inequality then gives $\sum_mw_mD_n(\lambda_m)\ge2D_n(\kappa/2)$. With $N=2n$,

$$\begin{aligned}
g(N+2)-g(N)&=\tfrac12\Big[\sum_mw_mD_n(\lambda_m)-D_{2n}(\kappa)-D_{2n+1}(\kappa)\Big]\\
&\ge D_n(\kappa/2)-D_{2n}(\kappa)>0 .
\end{aligned}$$

The first value is positive too: $T_1=1$ gives $g(2)=t^2/(1+t^2)$, where $t=\tanh(\theta_\kappa/2)$ and $\theta_\kappa$ belongs to $\lambda=\kappa$.

So $g$ rises from a positive value to

$$g_\infty=\frac12\Big[\sum_mw_m\coth\frac{\theta_m}2-\coth\frac{\theta_\kappa}2\Big].$$

The bilayer wins when $g(N)>\gamma/(ka^2f^2)$. A crossover size $N_c$, the smallest such even $N$, exists if and only if

$$|f|>f_{\min}=\sqrt{\frac{\gamma}{ka^2g_\infty}} .$$

Above this threshold the required $g$ falls as $|f|$ grows, so $N_c$ cannot rise. Because atoms are counted in whole numbers, it falls in steps.

**Size near the threshold.** Let the minus sign label the soft mode, the one with the smaller eigenvalue. For a long island, $\tanh x\simeq1-2e^{-2x}$. Keeping the slowest exponential gives $g_\infty-g\simeq w_-\coth(\theta_-/2)e^{-N\theta_-/2}$, so the interpolated crossover is

$$N_*\simeq\frac2{\theta_-}\ln\left[
\frac{w_-\coth(\theta_-/2)}{g_\infty-\gamma/(ka^2f^2)}\right].$$

It diverges logarithmically as $f$ approaches $f_{\min}$ from above.

Two limits show the role of the interlayer contact. If $\kappa'\to\infty$, the rows move together: $\lambda_-=\kappa/2$, $w_-=2$, and $g_\infty=\sqrt{1+8k/\kappa}-\tfrac12\sqrt{1+4k/\kappa}$, which is finite. If $\kappa'\to0$, the upper row relaxes freely, $g$ grows as $N/4$, and the threshold tends to zero.

**A worked case.** Take rough values in the regime of indium-rich InGaAs on GaAs: $a=0.40$ nm, row width also $a$, layer height $h=0.30$ nm, stretching modulus $M=80$ GPa, shear modulus $G=40$ GPa and $\gamma=0.20$ eV per row. Then

$$ka^2=Ma^2h=23.97\ {\rm eV},\qquad
\frac\kappa k=\frac GM\Big(\frac ah\Big)^2=0.889 .$$

Set $\kappa'=\kappa$. The soft mode has $w_-=1.894$ and $\coth(\theta_-/2)=3.575$; the stiff mode has 0.106 and 1.649. For the monolayer, $\coth(\theta_\kappa/2)=2.345$. Thus

$$g_\infty=\tfrac12(1.894\times3.575+0.106\times1.649-2.345)=2.30,$$

and $f_{\min}=\sqrt{0.008345/2.30}=0.060$.

At $f=0.070$, $k\delta^2=0.1174$ eV. For $N=8$, $g=1.684$ and the energy difference is $0.20-0.1174\times1.684=+0.002$ eV. For $N=10$, $g=1.939$ and it is $-0.028$ eV. The crossover is therefore at 10 atoms, a monolayer width of 4.0 nm.

Holding the moduli and $\gamma$ fixed while changing the misfit gives these values of $N_c$:

| $f$ | harmonic | sinusoidal | elastic substrate |
|---|---:|---:|---:|
| 0.061 | 18 | 16 | 14 |
| 0.062 | 14 | 14 | 14 |
| 0.064 | 12 | 12 | 12 |
| 0.067 | 10 | 10 | 12 |
| 0.070 | 10 | 10 | 10 |

**Sinusoidal wells.** The proof above is for harmonic wells. The usual Frenkel-Kontorova well is $(\kappa a^2/4\pi^2)[1-\cos(2\pi s/a)]$, where $s$ is the displacement relative to the support. It has the same curvature at its minimum, but I treated it numerically. At an energy minimum, the change of displacements contributes nothing to first order, so

$$\frac{dE}{d\delta}=k\sum_{\rm springs}(\delta-\Delta u),$$

where $\Delta u$ is the difference between neighbouring displacements in a row. The sum is the misfit left in the springs. At $N=10$, $f=0.070$, it is $0.535a$ in the monolayer and $0.262a$ in the bilayer. More misfit therefore raises the monolayer energy faster. The same ordering held in tests at $N=6$, 12 and 24 for all five misfits in the table.

The coherent state must also be stable against slip. For $N=20$ at $f=0.070$, a central dislocation costs 2.8 eV in the monolayer. In the bilayer it costs 3.2 eV if both rows slip together, but only 2.7 eV if the upper row slips alone. The coherent state is lower in each case.

**An elastic substrate.** A rigid support gives a threshold, but an infinitely deep elastic one does not. To see this, replace the support by an infinitely deep stack of chains with springs $k$ and contacts $\kappa$. Let $q$ be the wavenumber times $a$, and $c=2k(1-\cos q)$. Adding one chain to the top of a deep stack must leave its surface stiffness $D$ unchanged:

$$D=c+\frac{\kappa D}{\kappa+D}\quad\Rightarrow\quad D^2=cD+c\kappa .$$

At small $q$, $D\simeq|q|\sqrt{k\kappa}$. An island of $m$ rows, each with $n$ atoms, exerts edge forces $\pm mk\delta$. Its relaxation energy is

$$-\frac12\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,
\frac{4m^2k^2\delta^2\sin^2(qn/2)}{|q|\sqrt{k\kappa}}
\simeq-\frac{m^2k\delta^2}{\pi\sqrt{\kappa/k}}\ln n+\text{const},$$

because $\int_0^\pi dq\,\sin^2(qn/2)/q\simeq\tfrac12\ln n+\text{const}$. Subtracting the bilayer ($m=2$, $n=N/2$) from the monolayer ($m=1$, $n=N$) gives

$$g(N)\simeq\frac{3\ln N}{\pi\sqrt{\kappa/k}}+\text{const}.$$

This has no upper limit, so in this model any nonzero misfit eventually favours the bilayer over the monolayer. The growth is only logarithmic, however, so the crossover size rises exponentially in $1/f^2$. With the worked parameters it is about 28 atoms at $f=0.05$ and about 110 at $f=0.04$, and a finite search at small misfit can still miss it. A stack of finite depth on a fixed base is different: its surface stiffness stays above zero as $q\to0$, so $g$ saturates and a threshold returns. The law predicts a rise of 1.40 per fourfold increase in $N$; the computed rise from 256 to 1024 atoms is 1.46.

Compliance does not lower every crossover. At $f=0.067$ it moves $N_c$ from 10 to 12, because at $N=10$ the softer support lowers the monolayer's energy more than the bilayer's.

**What the numbers mean for real islands.** InAs on GaAs has a misfit of roughly 0.07, and alloying with gallium reduces it. Real dots are three-dimensional and typically tens of nanometres wide, so the 4.0–7.2 nm harmonic crossover widths here are not predicted dot sizes. A real substrate deforms; in the present elastic model this changes $N_c$ by up to four atoms over the table. The edge energy is a rough input: at $f=0.070$, changing it to 0.16 or 0.24 eV moves the harmonic $N_c$ to 8 or 12. The 0.028 eV gain at $N=10$ is for a slice one atom wide. At 770 K the thermal energy is 0.066 eV, which exceeds the gain of one or two such slices, but ten side by side gain 0.28 eV.

Nor is the bilayer the best shape at every larger size. Among sizes divisible by six, at $f=0.070$ with harmonic wells and a rigid support, three equal rows first beat two at $N=18$, if each added row costs one more $\gamma$. With that cost, thicker stacks also have lower thresholds against the monolayer: 0.054 for three rows and 0.049 for four. At $f=0.057$, below $f_{\min}$, three rows beat the monolayer from $N=24$. So $f_{\min}$ compares one row with two only; it is not a threshold for leaving the flat monolayer. Bilayers with unequal rows, each upper atom directly above a lower one, were never lower than equal rows for even $N$ from 4 to 20.

Your failed search is therefore what this model gives below $f_{\min}$. The exercise holds for a rigid support once $|f|>f_{\min}$ is added. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
period a = 0.40 nm, layer height = 0.30 nm
stretching modulus = 80 GPa, shear modulus = 40 GPa
extra edge-pair energy gamma = 0.20 eV per row
k a^2 = 23.967 eV, kappa/k = 0.8889
gamma/(k a^2) = 0.008345
monolayer: theta = 0.9110, coth(theta/2) = 2.3452
soft mode: lam/k = 0.3395, weight = 1.8944, theta = 0.5747, coth(theta/2) = 3.5751
stiff mode: lam/k = 2.3271, weight = 0.1056, theta = 1.4066, coth(theta/2) = 1.6489
limit of g = 2.3008
threshold misfit: harmonic = 0.06022, sinusoidal = 0.06008
g(N), rigid support: 2: 0.1538, 4: 0.7213, 6: 1.2833, 8: 1.6840, 10: 1.9388, 12: 2.0921, 14: 2.1817, 16: 2.2333, 18: 2.2626
crossover sizes in atoms (even N); real root and logarithmic law for harmonic wells
f = 0.061: needed g = 2.2426, harmonic N = 18, root = 16.52, log law = 16.55, sinusoidal N = 16, elastic substrate N = 14
f = 0.062: needed g = 2.1708, harmonic N = 14, root = 13.69, log law = 13.76, sinusoidal N = 14, elastic substrate N = 14
f = 0.064: needed g = 2.0373, harmonic N = 12, root = 11.16, log law = 11.30, sinusoidal N = 12, elastic substrate N = 12
f = 0.067: needed g = 1.8589, harmonic N = 10, root = 9.26, log law = 9.50, sinusoidal N = 10, elastic substrate N = 12
f = 0.070: needed g = 1.7030, harmonic N = 10, root = 8.12, log law = 8.45, sinusoidal N = 10, elastic substrate N = 10
monolayer width at harmonic crossover: f = 0.061: 7.2 nm, f = 0.070: 4.0 nm
k delta^2 at f = 0.070: 0.11744 eV
N = 8, f = 0.070: strain energy mono = 0.3322 eV, bi = 0.1345 eV, E_bi - E_mono = +0.0022 eV
  same with sinusoidal wells: E_bi - E_mono = +0.0019 eV
N = 10, f = 0.070: strain energy mono = 0.4495 eV, bi = 0.2218 eV, E_bi - E_mono = -0.0277 eV
  same with sinusoidal wells: E_bi - E_mono = -0.0284 eV
misfit left in springs, N = 10, f = 0.070, sinusoidal: mono = 0.5350 a, bi = 0.2618 a
largest displacement in that bilayer = 0.0865 a
energy of a central dislocation, N = 20, f = 0.070: mono = 2.837 eV, bi = 3.233 eV
g(N), deep elastic substrate: 16: 2.6128, 64: 4.5793, 256: 6.1746, 1024: 7.6383
rise of g per fourfold N: far-field law = 1.4041, 256 to 1024 = 1.4637
shift of g(256) on doubling the substrate period = -9.4e-06
even N from 4 to 20 where unequal layers are lower: []
best unequal bilayer minus equal one, N = 10, f = 0.070: +0.0447 eV (lower layer 6 atoms)
trilayer at f = 0.070 (N multiple of 6): below monolayer from N = 12, below bilayer from N = 18
harmonic N at f = 0.070 with gamma = 0.16 eV: 8
harmonic N at f = 0.070 with gamma = 0.24 eV: 12
thermal energy at 770 K = 0.0664 eV
```
